# Thermophoretic Speed of a Small Diffusely Reflecting Sphere in a Monatomic Gas

Let a thin disc of area $A$ face two opposed beams of molecules of mass $m$. One comes from the hot side with speed $w_1$, the other from the cold side with a lower speed $w_2$. The gas as a whole is at rest, so both beams bring the same number $J$ of molecules per unit area and time. The disc receives the force $F=mAJ(w_1-w_2)$ towards the cold side. The energy flux carried by the beams is $q=\tfrac12 mJ(w_1^2-w_2^2)$, and therefore

$$F=\frac{Aq}{w},\qquad w=\frac{w_1+w_2}{2}.$$

If the molecules stick briefly and leave each face with mean normal speed $u$, the two recoils cancel, because equal numbers leave both faces.

Now let the disc drift with a small velocity $V$ towards the cold side. For the drag the beams may be taken as equal, each with mass density $\rho/2$ and speed $w$. The arriving molecules give $\tfrac12\rho A[(w-V)^2-(w+V)^2]=-2\rho AwV$. The recoils no longer cancel, since the front face is struck more often; they give $\tfrac12\rho Au[(w-V)-(w+V)]=-\rho AuV$. The forces balance at $V=q/[\rho w(2w+u)]$. Heat flux drives the motion, and recoil enters through the drag alone. The same holds for a sphere in a real velocity distribution, where the numerical factors have to be found.

The sphere has radius $R$, much smaller than the mean free path $\lambda$, so that it does not disturb the gas that strikes it. The gas is monatomic, has one component and uniform pressure $p=nkT$, and its temperature changes little over $\lambda$. Velocities $\mathbf c$ are measured from the mass velocity of the gas. I write

$$v_0=\sqrt{\frac{2kT}{m}},\quad x=\frac{c^2}{v_0^2},\quad \bar c=\frac{2v_0}{\sqrt\pi}=\sqrt{\frac{8kT}{\pi m}},\quad \rho=mn,$$

and $\langle\cdot\rangle$ for an average over the Maxwell distribution $f_0$, for which

$$\langle c^s\rangle=\frac{2}{\sqrt\pi}\,\Gamma\!\left(\frac{s+3}{2}\right)v_0^s .$$

In particular $\langle x\rangle=\tfrac32$, $\langle x^2\rangle=\tfrac{15}{4}$ and $\langle x^3\rangle=\tfrac{105}{8}$.

At constant pressure $n\propto 1/T$, so $f_0\propto T^{-5/2}e^{-mc^2/2kT}$ and

$$\mathbf c\cdot\nabla f_0=f_0\left(x-\tfrac52\right)\mathbf c\cdot\nabla\ln T .$$

In the steady state collisions must balance this streaming term. The leading polynomial approximation gives the distribution $f=f_0(1+\Phi)$ the same velocity dependence, with one relaxation time $\tau_q$:

$$\Phi=-\tau_q\left(x-\tfrac52\right)\mathbf c\cdot\nabla\ln T .$$

It carries no mass, because $\langle c^2(x-\tfrac52)\rangle=v_0^2(\tfrac{15}{4}-\tfrac52\cdot\tfrac32)=0$. It does carry heat. Using $\langle c_ic_jh(c)\rangle=\tfrac13\delta_{ij}\langle c^2h\rangle$,

$$\mathbf q=n\left\langle\tfrac12mc^2\,\mathbf c\,\Phi\right\rangle
=-\frac{n\tau_q}{3}\,kT\,v_0^2\left\langle x^2\left(x-\tfrac52\right)\right\rangle\nabla\ln T .$$

The last average is $\tfrac{105}{8}-\tfrac{75}{8}=\tfrac{15}{4}$, so

$$\mathbf q=-\kappa\nabla T,\qquad \kappa=\frac52\frac km\,p\,\tau_q,\qquad
\Phi=\frac{2m}{5pkT}\left(x-\tfrac52\right)\mathbf c\cdot\mathbf q .$$

For a sphere moving with velocity $\mathbf V$, molecules approach with $\mathbf g=\mathbf c-\mathbf V$. The sphere shows the area $\pi R^2$ to every direction, so the arriving momentum per unit time is

$$\mathbf F_{\rm in}=\pi R^2m\int |\mathbf g|\,\mathbf g\,f\,d^3c .$$

For the recoil, let $\theta$ be the angle between the outward normal at the struck point and $-\hat{\mathbf g}$. The impact parameter is $R\sin\theta$, so $\theta$ has the weight $2\sin\theta\cos\theta\,d\theta$ and the mean of $\cos\theta$ is $\tfrac23$. The sideways parts of the normal cancel, which leaves a mean normal of $-\tfrac23\hat{\mathbf g}$. A molecule emitted diffusely at temperature $T$ has the mean normal speed

$$\frac{\int_0^\infty s^2e^{-s^2/v_0^2}ds}{\int_0^\infty s\,e^{-s^2/v_0^2}ds}=\frac{\sqrt\pi}{2}v_0=\frac{\pi}{4}\bar c$$

and no mean tangential velocity. The recoil is opposite to the emitted momentum:

$$\mathbf F_{\rm rec}=\pi R^2m\cdot\frac23\cdot\frac{\pi\bar c}{4}\int\mathbf g\,f\,d^3c
=-\frac{\pi}{6}\,\pi R^2\rho\bar c\,\mathbf V .$$

The integral is $-n\mathbf V$, since $\Phi$ carries no mass. As for the disc, heat flux causes no recoil force while the surface temperature is uniform.

The thermal force is $\mathbf F_{\rm in}$ at $\mathbf V=0$:

$$\mathbf F_T=\pi R^2mn\,\frac{2m\mathbf q}{5pkT}\,\frac13\left\langle c^3\left(x-\tfrac52\right)\right\rangle .$$

From the general moment, $\langle c^3\rangle=4v_0^3/\sqrt\pi$ and $\langle c^3x\rangle=12v_0^3/\sqrt\pi$, so the average is $(12-10)v_0^3/\sqrt\pi$. With $m^2n/(pkT)=(m/kT)^2=4/v_0^4$ and $v_0=\sqrt\pi\,\bar c/2$,

$$\mathbf F_T=\pi R^2\,\frac{16}{15\sqrt\pi}\frac{\mathbf q}{v_0}=\frac{32}{15}\frac{R^2\mathbf q}{\bar c}.$$

It points along $\mathbf q$, towards the cold side. It equals $0.68\,\pi R^2q/\bar c$, close in form to the two-beam result.

For the drag, $f_0$ suffices to first order, because products of $\mathbf V$ and $\mathbf q$ are of second order. With $|\mathbf c-\mathbf V|\simeq c-\mathbf c\cdot\mathbf V/c$,

$$\left\langle|\mathbf g|\mathbf g\right\rangle=-\bar c\,\mathbf V-\left\langle\frac{\mathbf c(\mathbf c\cdot\mathbf V)}{c}\right\rangle=-\frac43\bar c\,\mathbf V .$$

Together with the recoil, where $\tfrac{\pi}{6}=\tfrac43\cdot\tfrac\pi8$, this gives

$$\mathbf F_D=-\zeta\mathbf V,\qquad \zeta=\frac43\pi R^2\rho\bar c\left(1+\frac\pi8\right).$$

Setting $\mathbf F_T+\mathbf F_D=0$ and using $\rho\bar c^2=8p/\pi$,

$$\mathbf V=\frac{8\,\mathbf q}{5\pi\rho\bar c^2(1+\pi/8)}=\frac{\mathbf q}{5p\,(1+\pi/8)} .$$

The radius has cancelled, since both forces grow as $R^2$.

To express $\mathbf q$ through the viscosity $\mu$, a second relaxation time is needed. In a slow shear flow $u_x(y)$, the streaming term is $f_0(m/kT)c_xc_y\,u_x'$, and the same approximation gives $\Phi=-\tau_\pi(m/kT)c_xc_y\,u_x'$. The shear stress is

$$mn\langle c_xc_y\Phi\rangle=-\tau_\pi\frac{m^2n}{kT}\langle c_x^2c_y^2\rangle u_x'=-p\,\tau_\pi u_x',$$

so $\mu=p\tau_\pi$. The two times follow from the collisions. For a velocity function $\psi$ let $\Delta\psi=\psi+\psi_1-\psi'-\psi_1'$ be its sum over a colliding pair before the collision minus the sum after it. To first order in $\Phi$, collisions change $\int\psi f\,d^3c$ at the rate

$$-\int\psi f_0f_{0,1}\,g\sigma\,\Delta\Phi=-\frac14\int f_0f_{0,1}\,g\sigma\,\Delta\psi\,\Delta\Phi ,$$

where $\sigma$ is the differential cross-section and the integral covers both velocities and the scattering angles. The second form follows by exchanging the partners and by exchanging initial and final velocities. Multiplying the kinetic equation by $\psi$, with $\Phi$ proportional to $-\tau\psi$, and integrating gives

$$\tau=\frac{n\langle\psi\cdot\psi\rangle}{\tfrac14\int f_0f_{0,1}\,g\sigma\,\Delta\psi\cdot\Delta\psi},$$

where isotropy allows a sum over all components of $\psi$.

For heat $\boldsymbol\psi=(x-\tfrac52)\mathbf c$; for shear $\chi_{ij}=c_ic_j-\tfrac13c^2\delta_{ij}$. Let the pair have centre velocity $\mathbf G$ and relative velocity $\mathbf g$, so that its velocities are $\mathbf G\pm\mathbf g/2$. Then

$$c^2\mathbf c+c_1^2\mathbf c_1=2\mathbf G\left(G^2+\tfrac14g^2\right)+(\mathbf G\cdot\mathbf g)\mathbf g,\qquad
\mathbf c\mathbf c+\mathbf c_1\mathbf c_1=2\mathbf G\mathbf G+\tfrac12\mathbf g\mathbf g .$$

An elastic collision keeps $\mathbf G$ and $|\mathbf g|$ and turns $\mathbf g$ into $\mathbf g'$. With $\mathsf D=\mathbf g\mathbf g-\mathbf g'\mathbf g'$,

$$\Delta\boldsymbol\psi=\frac{m}{2kT}\,\mathsf D\cdot\mathbf G,\qquad \Delta\chi=\tfrac12\mathsf D .$$

The term $-\tfrac52\mathbf c$ has dropped out by momentum conservation. The product of the two Maxwell distributions contains $\exp(-mG^2/kT)$, so $\langle G_iG_j\rangle=(kT/2m)\delta_{ij}$, independently of $\mathbf g$. Hence $\Delta\boldsymbol\psi\cdot\Delta\boldsymbol\psi$ averages to $(m/8kT)\,\mathsf D\!:\!\mathsf D$, while $\Delta\chi\!:\!\Delta\chi=\tfrac14\mathsf D\!:\!\mathsf D$. The numerators need

$$\langle\boldsymbol\psi\cdot\boldsymbol\psi\rangle=v_0^2\left\langle x\left(x-\tfrac52\right)^2\right\rangle=\frac{15}{2}\frac{kT}{m},\qquad
\langle\chi\!:\!\chi\rangle=\tfrac23\langle c^4\rangle=10\left(\frac{kT}{m}\right)^2 .$$

With $I=\tfrac14\int f_0f_{0,1}g\sigma\,\mathsf D\!:\!\mathsf D$,

$$\tau_q=\frac{60\,n}{I}\left(\frac{kT}{m}\right)^2,\qquad \tau_\pi=\frac{40\,n}{I}\left(\frac{kT}{m}\right)^2,\qquad \frac{\tau_q}{\tau_\pi}=\frac32 .$$

The unknown $I$ cancels, so in this approximation $\kappa=\tfrac{15}{4}(k/m)\mu$ for any central force. Since $p=\rho kT/m$, the combination $k\mu/(mp)$ equals $\nu/T$, with $\nu=\mu/\rho$ the kinematic viscosity. The drift becomes

$$\boxed{\;\mathbf V=-K\,\nu\,\frac{\nabla T}{T},\qquad K=\frac{3/4}{1+\pi/8}=0.5385\;}$$

The leading polynomial limits the accuracy of $K$. Numerical solutions with more terms gave, for hard-sphere molecules, $0.5548$, $0.5574$ and $0.5580$ with two, three and four terms. Each refers to the viscosity computed with the same number of terms. The four-term value is 3.6 % above the leading one; six and eight terms both give $0.5582$. For Maxwell molecules, whose collision rate does not depend on relative speed, three terms left $0.5385$ unchanged.

The surface law matters too. In specular reflection the deflection angle is $\pi-2\theta$. Its cosine is $1-2\cos^2\theta$, and $\cos^2\theta=1-b^2/R^2$, with $b$ the impact parameter, is spread evenly between 0 and 1. The reflected molecules thus leave isotropically, with no mean recoil, and $K=\tfrac34$. If a fraction $\alpha$ is reflected diffusely and the rest specularly, $K=\tfrac34/(1+\pi\alpha/8)$. A surface at uniform temperature $T_s\neq T$ emits faster by $\sqrt{T_s/T}$, and this factor multiplies $\pi/8$. Force integrals over the surface of the sphere, with a search for the drift at zero force, were compared with these formulas at $\alpha=0$, $0.9$ and $1$ and at $T_s/T=1.44$; they agreed within one part in $10^5$.

For an example I take molecules of mass 40 u and hard-sphere diameter $d=0.36$ nm, at 10 Torr and 700 K, with a gradient of 300 K/cm below a surface temperature of 1000 K. The particle has $R=5$ nm. For hard spheres, scattering is isotropic by the argument just given, so $\mathsf D\!:\!\mathsf D=2g^4-2(\mathbf g\cdot\mathbf g')^2$ averages to $\tfrac43g^4$. The relative speed has a Maxwell distribution with $v_0$ replaced by $\sqrt2\,v_0$, hence $\langle g^5\rangle=48\sqrt2\,v_0^5/\sqrt\pi$ and

$$I=\frac{n^2\pi d^2}{3}\langle g^5\rangle,\qquad
\mu=p\tau_\pi=\frac{5}{16}\frac{\sqrt{\pi mkT}}{\pi d^2}=3.447\times10^{-4}\ \mathrm{g/(cm\,s)} .$$

The gas density is $9.163\times10^{-6}$ g/cm³, so $\nu=37.6$ cm²/s and

$$V=0.5385\times37.62\times\frac{300}{700}\ \mathrm{cm/s}=8.7\ \mathrm{cm/s}\quad(87\ \mathrm{mm/s}).$$

For hard spheres, more terms would raise this by about 5 %, because $K$ rises by 3.6 % and the viscosity by 1.6 %. In the leading approximation the forces give the same speed: $F_T=7.06\times10^{-12}$ dyn and $\zeta=8.13\times10^{-13}$ g/s. As $\mu$ does not depend on density, $V$ varies as $1/p$ at fixed temperature and gradient, as long as $\lambda\gg R$ and the temperature changes little over $\lambda$.

Similar conditions can occur in a cold-wall deposition reactor at reduced pressure, where particles can form in the gas above a hot wafer. The mass and diameter above are round model values, and a fixed hard-sphere diameter does not follow the temperature dependence of a real viscosity. A Lennard-Jones model of argon ($\sigma=0.354$ nm, $\varepsilon/k=93$ K) gives $\mu\approx4.1\times10^{-4}$ g/(cm s) at 700 K and $V\approx10$ cm/s, about 20 % more. For a real gas the measured $\nu$ should be used in the boxed formula. The choice of carrier gas matters. The hard-sphere formula gives $\nu\propto m^{-1/2}d^{-2}$ at fixed $p$ and $T$, so molecules of 2 u with the same diameter would raise $V$ by a factor $\sqrt{20}\approx4.5$, if the relation between $\kappa$ and $\mu$ is carried over to the translational heat flux of a diatomic gas. That step is not derived here. Hydrogen molecules are also smaller than argon atoms: Lennard-Jones viscosities ($\sigma=0.283$ nm, $\varepsilon/k=60$ K for hydrogen) give a ratio of $\nu$ near 7.5 at 700 K, so 4.5 is the effect of mass alone. In the model, a particle moves away from the wafer on average wherever the gas flows towards it more slowly than the local $V$, provided other forces are small.

The kinetic assumptions hold well in the example: $\lambda=12.6$ µm, $R/\lambda=4\times10^{-4}$, and the temperature changes by a fraction $5\times10^{-4}$ over $\lambda$. Reflection that is 90 % diffuse would give $K=0.554$, an increase of 3 %.

Radiation from the wafer can warm the particle. With fully diffuse reflection each molecule leaves with mean energy $2kT_s$, and $n\bar c/4$ arrive per unit area and time, so the gas removes heat at the rate $p\bar c(T_s-T)/(2T)$ per unit area. If half the surroundings radiate as a black body at 1000 K, the rest is at gas temperature, and the particle absorbs no more than a black sphere of its size, the heating is at most about 37 K. It would lower $V$ by at most about 0.7 %.

An uneven surface temperature $T+\delta\cos\vartheta$, with $\vartheta$ measured from $\mathbf q$, changes the emission pressure $p/2$ by the fraction $\delta\cos\vartheta/2T$. The resulting force is

$$-\frac{p\delta}{4T}\int\cos^2\vartheta\,dA=-\frac{\pi R^2p\,\delta}{3T}.$$

The perturbation $\Phi$ is odd in velocity, so half of the heat flux is carried by the molecules arriving at a given face. Conduction inside the particle then limits $|\delta|$ to about $qR/2k_p$. For a particle conductivity $k_p=1$ W/(m K) the force is about $10^{-6}$ of $F_T$. This counts the gas heat flux only. One-sided radiation from the wafer, absorbed at the surface as by a black sphere, would give a $\delta$ about 50 times larger and a force of about $10^{-4}$ of $F_T$, which is still negligible.

Two other effects are larger. Brownian motion has the diffusion coefficient $kT/\zeta=0.119$ cm²/s. In 0.1 s it spreads particles by 0.15 cm (root mean square, along one direction), against a thermophoretic path of 0.87 cm at constant speed. That path crosses much of the temperature drop. In steady planar conduction through gas at rest, $q$ and $p$ are uniform, so $V=q/[5p(1+\pi/8)]$ stays constant along it. Where gas flow makes $q$ vary, the figure is only a scale. A single elementary charge $e$ in a stray field of 1 V/cm drifts at $eE/\zeta=2.0$ cm/s, or 23 % of $V$, so the result requires neutral particles or weak fields. Gravity is negligible: at a particle density of 2.3 g/cm³ the settling speed is $1.5\times10^{-3}$ cm/s.

The molecules were treated as points when striking the sphere. A collision radius $R+d/2$ would raise $F_T$ and $\zeta$ by 7 %, lower $kT/\zeta$ and $eE/\zeta$ by 7 %, and leave $V$ unchanged. Molecular attraction to the particle, reactive gas components and condensing vapour are left out and have not been sized. The remaining values are in the numerical output.

## Computed results

```
TESTS IN REDUCED UNITS
K, diffuse sphere, formula: 0.53852
K, specular sphere, from force balance: 0.75000
Drift / formula, surface integrals: 1.0000000
Thermal force / formula: 1.0000000
Drag / formula: 1.0000001
kappa m/(k mu), hard spheres, 1 term: 3.750000
kappa m/(k mu), other scattering law, 1 term: 3.750000
K, hard spheres, 1 term(s): 0.53852
K, hard spheres, 2 term(s): 0.55476
K, hard spheres, 3 term(s): 0.55741
K, hard spheres, 4 term(s): 0.55799
K, Maxwell molecules, 3 terms: 0.53852
EXAMPLE: INPUTS
Molecular mass: 40 u
Molecular diameter: 0.36 nm
Gas temperature: 700 K
Hot surface temperature: 1000 K
Temperature gradient: 300 K/cm
Pressure: 10 Torr
Particle radius: 5 nm
Particle density: 2.3 g/cm3
Particle heat conductivity: 1.0 W/(m K)
EXAMPLE: RESULTS
Gas density: 9.163e-06 g/cm3
Mean molecular speed: 6.087e+04 cm/s
Viscosity: 3.447e-04 g/(cm s)
Kinematic viscosity: 37.62 cm2/s
Gas heat conductivity: 0.0269 W/(m K)
Heat flux: 0.0806 W/cm2
Thermal force: 7.062e-12 dyn
Friction coefficient: 8.134e-13 g/s
Thermophoretic speed: 8.68 cm/s
Thermophoretic speed, converted: 86.8 mm/s
EXAMPLE: NEGLECTED EFFECTS
Mean free path: 12.59 um
Radius / mean free path: 3.97e-04
Relative T change per free path: 5.40e-04
Hard-sphere change of K, 4 terms: 3.62 %
K at 90 % diffuse reflection: 0.5541
Radiative heating, upper bound: 37.2 K
Speed change from that heating: -0.73 %
Uneven surface T, force fraction: 1.4e-06
Settling speed: 1.45e-03 cm/s
Velocity relaxation time: 1.48 us
Brownian diffusion coefficient: 0.1188 cm2/s
Residence time: 0.1 s
Thermophoretic path in that time: 0.868 cm
Brownian rms spread in that time: 0.154 cm
Assumed stray field: 1 V/cm
Drift of one charge e in that field: 1.97 cm/s
```
